# Why three-adatom interactions break the half-coverage symmetry of lattice-gas phase diagrams: a program that tests the result

```python
"""
Result under test: a lattice gas with pair energies only has a phase diagram
symmetric about half coverage; a three-adatom energy adds a term cubic in
s = 2n-1 that is odd under particle-hole exchange and breaks the symmetry,
unless a four-adatom energy cancels that cubic term.

Lattice: square topology, periodic, equivalent sites, occupations n = 0 or 1.
V1: nearest-neighbour energy      V2: energy across a cell diagonal
W : energy of each bent trio within a cell (four trios per cell)
U : energy of a completely filled cell
mu: chemical potential, measured from the site energy. Energies in eV.
A model is the tuple (V1, V2, W, U). Negative energies attract.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eig, eigh
from scipy.optimize import brentq
from scipy.sparse.linalg import eigsh

KB = const.k / const.e


def lattice_energy(occ, model):
    """Energy of configurations occ[state, x, y] by explicit sums over cells."""
    V1, V2, W, U = model
    a = occ
    b = np.roll(occ, -1, axis=1)
    c = np.roll(occ, -1, axis=2)
    d = np.roll(b, -1, axis=2)
    cell = (V1 * (a*b + a*c) + V2 * (a*d + b*c)
            + W * (a*b*c + a*b*d + a*c*d + b*c*d) + U * a*b*c*d)
    return cell.sum(axis=(1, 2))


def hole_model(model):
    """Derived interactions between holes."""
    V1, V2, W, U = model
    return (V1 + 4*W + 2*U, V2 + 2*W + U, -W - U, U)


def bulk_energy(model):
    """Energy per site of the full layer."""
    V1, V2, W, U = model
    return 2*V1 + 2*V2 + 4*W + U


def strip(model, width, skew=0.0):
    """Row-to-row energies and row occupations of a periodic strip.
    skew moves trio energy to the trios that contain one chosen diagonal."""
    V1, V2, W, U = model
    s = ((np.arange(2**width)[:, None] >> np.arange(width)) & 1).astype(float)
    nxt = np.roll(s, -1, axis=1)
    p = s * nxt
    inrow = p.sum(axis=1)
    energy = V1 * (s @ s.T + 0.5*(inrow[:, None] + inrow[None, :]))
    energy += V2 * (s @ nxt.T + nxt @ s.T)
    energy += W * (1 + skew) * (p @ s.T + nxt @ p.T)
    energy += W * (1 - skew) * (p @ nxt.T + s @ p.T)
    energy += U * (p @ p.T)
    return energy, s.sum(axis=1)


def transfer(energy, number, mu, T):
    grand = energy - 0.5*mu*(number[:, None] + number[None, :])
    return np.exp(-grand / (KB*T))


def coexistence(model, T, width=8, skew=0.0):
    """Return (mu, gas coverage, island coverage) at coexistence."""
    energy, number = strip(model, width, skew)
    size = len(number)
    start = np.random.default_rng(1).random(size)

    def coverage_matrix(mu):
        # coverage operator within the two leading states, leading one first
        t = transfer(energy, number, mu, T)
        if skew != 0.0:
            val, left, right = eig(t, left=True, right=True)
            top = np.argsort(-val.real)[:2]
            left, right = left[:, top].real, right[:, top].real
        else:
            if size > 256:
                val, vec = eigsh(t, k=2, which='LA', v0=start)
            else:
                val, vec = eigh(t, subset_by_index=[size-2, size-1])
            right = vec[:, np.argsort(-val)]
            left = right
        op = left.T @ (number[:, None]/width * right)
        return np.linalg.solve(left.T @ right, op)

    def imbalance(mu):
        m = coverage_matrix(mu)
        return m[0, 0] - m[1, 1]

    centre = bulk_energy(model)
    mu = brentq(imbalance, centre - 0.004, centre + 0.005, xtol=1e-13)
    theta = np.sort(np.linalg.eigvals(coverage_matrix(mu)).real)
    return mu, theta[0], theta[1]


# ---- all states of a 4 x 4 lattice: exchange identity and spin coefficients
states = ((np.arange(2**16)[:, None] >> np.arange(16)) & 1).astype(float)
states = states.reshape(-1, 4, 4)
count = states.sum(axis=(1, 2))
generic = (-0.13, 0.037, -0.021, 0.017)
g1, g2, g3, g4 = generic
e_generic = lattice_energy(states, generic)
exchanged = lattice_energy(1 - states, generic)
linear = 4*g1 + 4*g2 + 12*g3 + 4*g4
predicted = (16*bulk_energy(generic) - linear*count
             + lattice_energy(states, hole_model(generic)))
exchange_error = np.max(np.abs(exchanged - predicted))
assert exchange_error < 1e-11

spin = 2*states - 1
s00, s10, s01, s11 = spin[:, 0, 0], spin[:, 1, 0], spin[:, 0, 1], spin[:, 1, 1]
assert abs(np.mean(e_generic*s00*s10) - (g1/4 + g3/2 + g4/8)) < 1e-12
assert abs(np.mean(e_generic*s00*s11) - (g2/4 + g3/4 + g4/16)) < 1e-12
assert abs(np.mean(e_generic*s00*s10*s01) - (g3/8 + g4/16)) < 1e-12

# transfer matrix against the explicit partition sum
en4, num4 = strip(generic, 4)
z_matrix = np.trace(np.linalg.matrix_power(transfer(en4, num4, -0.2, 900.), 4))
z_sum = np.exp(-(e_generic + 0.2*count)/(KB*900.)).sum()
assert abs(z_matrix/z_sum - 1) < 1e-10

# ---- example models
V1, W, T0 = -0.12, -0.01, 700.0
trio = (V1, 0.0, W, 0.0)
control = (V1 + 2*W, W, 0.0, 0.0)
cancelled = (V1, 0.0, W, -2*W)
e_trio = lattice_energy(states, trio)
e_control = lattice_energy(states, control)
J1 = np.mean(e_trio*s00*s10)
J2 = np.mean(e_trio*s00*s11)
C = np.mean(e_trio*s00*s10*s01)
assert abs(J1 - np.mean(e_control*s00*s10)) < 1e-12
assert abs(J2 - np.mean(e_control*s00*s11)) < 1e-12
assert abs(np.mean(e_control*s00*s10*s01)) < 1e-12

# ---- pair-only strip against the exact square-lattice magnetization
pair = (V1 + 2*W, 0.0, 0.0, 0.0)
mu_pair, gas_pair, island_pair = coexistence(pair, T0)
K = -pair[0]/(4*KB*T0)
gas_exact = 0.5*(1 - (1 - np.sinh(2*K)**-4)**0.125)
tc_pair = -pair[0]/(2*KB*np.log(1 + np.sqrt(2)))
assert abs(gas_pair - gas_exact) < 1e-3
assert abs(gas_pair + island_pair - 1) < 1e-7

# ---- phase diagram with trio, control, mirror and cancellation
dome = {T: coexistence(trio, T) for T in (600.0, 700.0, 800.0)}
dome_control = {T: coexistence(control, T) for T in dome}
for T in dome:
    mu_c, gas_c, island_c = dome_control[T]
    assert abs(gas_c + island_c - 1) < 1e-7
    assert abs(mu_c - 2*(control[0] + control[1])) < 1e-8
    assert dome[T][1] > 1.2*(1 - dome[T][2])
mu0, gas0, island0 = dome[T0]
mid0 = 0.5*(gas0 + island0)
mirror = coexistence(hole_model(trio), T0)
assert abs(mirror[1] - (1 - island0)) < 1e-7
assert abs(mirror[2] - (1 - gas0)) < 1e-7
restored = coexistence(cancelled, T0)
assert abs(restored[1] + restored[2] - 1) < 1e-7

wide = coexistence(trio, T0, width=10)
mid_wide = 0.5*(wide[1] + wide[2])
assert abs(mid_wide - mid0) < 0.05*abs(mid0 - 0.5)

# ---- defect costs from explicit energies, then the low-temperature law
full = np.ones((1, 6, 6))
holed = full.copy()
holed[0, 2, 3] = 0


def defect_costs(model):
    e_full = lattice_energy(full, model)[0]
    mu = e_full/36
    return -mu, lattice_energy(holed, model)[0] - e_full + mu


costA, costB = defect_costs(trio)
genA, genB = defect_costs(generic)
assert abs(genA + 2*g1 + 2*g2 + 4*g3 + g4) < 1e-12
assert abs(genB + 2*g1 + 2*g2 + 8*g3 + 3*g4) < 1e-12
assert abs((costB - costA) + 32*C) < 1e-12
T_low = 350.0
cold = coexistence(trio, T_low, width=6)
leadA, leadB = np.exp(-costA/(KB*T_low)), np.exp(-costB/(KB*T_low))
# clusters of two or more defects add a few per cent at this temperature
assert abs(cold[1]/leadA - 1) < 0.10
assert abs((1 - cold[2])/leadB - 1) < 0.10

# ---- size of neglected effects, with rough inputs
V2_test, U_test = -0.02, 0.005
with_v2 = coexistence((V1, V2_test, W, 0.0), T0)
with_u = coexistence((V1, 0.0, W, U_test), T0)
even6 = coexistence(trio, T0, width=6)
skew6 = coexistence(trio, T0, width=6, skew=1.0)
binding, attempt, promotion = 3.0, 1e13, 0.6
desorption = attempt*np.exp(-binding/(KB*T0))
second_layer = np.exp(-promotion/(KB*T0))
misfit, modulus, volume = 0.05, 150e9, 0.017e-27
strain_energy = modulus*misfit**2*volume/const.e
lattice_constant = 0.316
site_area = lattice_constant**2/np.sqrt(2)

print(f"V1 = {V1:.3f} eV, W = {W:.3f} eV, V2 = U = 0")
print(f"main temperature = {T0:.0f} K, kT = {KB*T0:.5f} eV")
print(f"exchange identity, largest error, 65536 states = {exchange_error:.1e} eV")
print(f"spin coefficients J1 = {J1:.5f}, J2 = {J2:.5f}, C = {C:.5f} eV")
print(f"control pair model V1' = {control[0]:.3f}, V2' = {control[1]:.3f} eV")
hm = hole_model(trio)
print(f"hole model V1 = {hm[0]:.3f}, V2 = {hm[1]:.3f}, W = {hm[2]:.3f} eV")
print(f"exact Tc of pair model with V1' only = {tc_pair:.0f} K")
print(f"its gas coverage at {T0:.0f} K: strip {gas_pair:.6f}, exact {gas_exact:.6f}")
print("trio model, strip width 8: T, gas, island, vacancies, midpoint")
for T, (m, g, i) in dome.items():
    print(f"  {T:.0f} K  {g:.5f}  {i:.5f}  {1-i:.5f}  {(g+i)/2:.5f}")
print("control model, strip width 8: T, gas, island, midpoint")
for T, (m, g, i) in dome_control.items():
    print(f"  {T:.0f} K  {g:.5f}  {i:.5f}  {(g+i)/2:.5f}")
print(f"coexistence mu at {T0:.0f} K: trio {mu0:.6f} eV, "
      f"control {dome_control[T0][0]:.6f} eV")
print(f"gas/vacancy ratio at {T0:.0f} K = {gas0/(1-island0):.3f}")
print(f"leading-law ratio exp(-32C/kT) = {np.exp(-32*C/(KB*T0)):.3f}")
print(f"midpoint shift, width 8 to 10 = {mid_wide-mid0:.1e}")
print(f"mirror (hole) model: gas {mirror[1]:.5f}, island {mirror[2]:.5f}")
print(f"U = -2W = {-2*W:.3f} eV: gas {restored[1]:.5f}, "
      f"island {restored[2]:.5f}, midpoint {(restored[1]+restored[2])/2:.5f}")
print(f"adatom cost A = {costA:.3f} eV, vacancy cost B = {costB:.3f} eV")
print(f"{T_low:.0f} K gas: strip {cold[1]:.3e}, exp(-A/kT) {leadA:.3e}")
print(f"{T_low:.0f} K vacancies: strip {1-cold[2]:.3e}, exp(-B/kT) {leadB:.3e}")
print(f"rough W lattice constant = {lattice_constant:.3f} nm, "
      f"site area = {site_area:.4f} nm^2")
print(f"adatom gas density at {T0:.0f} K = {gas0/site_area:.3f} per nm^2")
print(f"vacancy density in islands = {(1-island0)/site_area:.3f} per nm^2")
print(f"Neglected effects at {T0:.0f} K (rough inputs):")
print(f"  V2 = {V2_test:.3f} eV: gas {with_v2[1]:.5f}, "
      f"vacancies {1-with_v2[2]:.5f}")
print(f"  U = {U_test:.3f} eV: gas {with_u[1]:.5f}, "
      f"vacancies {1-with_u[2]:.5f}")
print(f"  equal trios, width 6: gas {even6[1]:.5f}, "
      f"vacancies {1-even6[2]:.5f}")
print(f"  all trio energy on one diagonal, width 6: gas {skew6[1]:.5f}, "
      f"vacancies {1-skew6[2]:.5f}")
print(f"  desorption: {binding:.1f} eV, {attempt:.0e} per s -> "
      f"{desorption:.1e} per s")
print(f"  second layer: promotion {promotion:.1f} eV -> "
      f"fraction {second_layer:.1e}")
print(f"  misfit {100*misfit:.0f} %, modulus {modulus/1e9:.0f} GPa, "
      f"atomic volume {volume*1e27:.3f} nm^3")
print(f"  misfit strain energy = {strain_energy:.3f} eV per atom")
print("OK")
```

It prints:

```
V1 = -0.120 eV, W = -0.010 eV, V2 = U = 0
main temperature = 700 K, kT = 0.06032 eV
exchange identity, largest error, 65536 states = 8.9e-16 eV
spin coefficients J1 = -0.03500, J2 = -0.00250, C = -0.00125 eV
control pair model V1' = -0.140, V2' = -0.010 eV
hole model V1 = -0.160, V2 = -0.020, W = 0.010 eV
exact Tc of pair model with V1' only = 922 K
its gas coverage at 700 K: strip 0.016304, exact 0.016324
trio model, strip width 8: T, gas, island, vacancies, midpoint
  600 K  0.00542  0.99746  0.00254  0.50144
  700 K  0.01344  0.99286  0.00714  0.50315
  800 K  0.02877  0.98293  0.01707  0.50585
control model, strip width 8: T, gas, island, midpoint
  600 K  0.00372  0.99628  0.50000
  700 K  0.00984  0.99016  0.50000
  800 K  0.02232  0.97768  0.50000
coexistence mu at 700 K: trio -0.279675 eV, control -0.300000 eV
gas/vacancy ratio at 700 K = 1.882
leading-law ratio exp(-32C/kT) = 1.941
midpoint shift, width 8 to 10 = 5.4e-08
mirror (hole) model: gas 0.00714, island 0.98656
U = -2W = 0.020 eV: gas 0.02308, island 0.97692, midpoint 0.50000
adatom cost A = 0.280 eV, vacancy cost B = 0.320 eV
350 K gas: strip 9.481e-05, exp(-A/kT) 9.293e-05
350 K vacancies: strip 2.518e-05, exp(-B/kT) 2.467e-05
rough W lattice constant = 0.316 nm, site area = 0.0706 nm^2
adatom gas density at 700 K = 0.190 per nm^2
vacancy density in islands = 0.101 per nm^2
Neglected effects at 700 K (rough inputs):
  V2 = -0.020 eV: gas 0.00584, vacancies 0.00304
  U = 0.005 eV: gas 0.01521, vacancies 0.00951
  equal trios, width 6: gas 0.01343, vacancies 0.00713
  all trio energy on one diagonal, width 6: gas 0.01345, vacancies 0.00715
  desorption: 3.0 eV, 1e+13 per s -> 2.5e-09 per s
  second layer: promotion 0.6 eV -> fraction 4.8e-05
  misfit 5 %, modulus 150 GPa, atomic volume 0.017 nm^3
  misfit strain energy = 0.040 eV per atom
OK
```
